# Schwartz's variational method for the Bethe logarithm of hydrogen: verification in Python

```python
# Bethe logarithm of hydrogen 1s by Schwartz's method (atomic units, Z=1, fixed nucleus).
# Result: ln k0[Ry] = sum|p|^2 w ln(2w)/D = (8 + int_0^1 R dt)/D,  D = 2,
#   J(k) = <p (H-E0+k)^-1 p>, t = (1+2k)^(-1/2) = 1/lam, F = (kJ-1+4t^2)/t^3,
#   R = F-16-32 t ln t, s = 2r e^-r, g = (H-E0)s = 2e^-r/r, w(k) = <g (H-E0+k)^-1 g>.
# w is found variationally in the basis r e^{-a r}; R is integrated by Gauss on [t0,1]
# and fitted on [t0,4 t0] for the tail. Reference: the spectral definition.
import numpy as np, sympy as sp
from mpmath import mp, mpf
from scipy import constants as C
from scipy.integrate import quad
from scipy.special import roots_jacobi
mp.dps = 100
S = mp.nstr
kof = lambda t: (1/t**2 - 1)/2

def exps(t, N, top=None):
    L = mp.log(top if top else 1/t + 1)
    return [mp.exp(L*(1 - mp.cos(mp.pi*j/(N - 1)))/2) for j in range(N)]
def Ael(a, b, lam2):
    q = 1/(a + b)
    return q*(1 - q + (a*b + lam2)*q*q)
def solve(t, al):                       # Cholesky; returns J_N, w_N
    lam2 = 1/t**2; Lm = []; ys = []; yg = []
    for i, a in enumerate(al):
        row = []
        for j in range(i):
            row.append((Ael(a, al[j], lam2) - mp.fdot(row, Lm[j]))/Lm[j][j])
        d = Ael(a, a, lam2) - mp.fdot(row, row)
        assert d > 0
        row.append(mp.sqrt(d)); Lm.append(row)
        ys.append((4/(1 + a)**3 - mp.fdot(ys, row))/row[i])
        yg.append((2/(1 + a) - mp.fdot(yg, row))/row[i])
    return mp.fdot(ys, ys), mp.fdot(yg, yg)
known = lambda t: 16 + 32*t*mp.log(t)
def R_var(t, N, top=None):
    return (2*solve(t, exps(t, N, top))[1] - 4*t*t)/(t*(1 - t*t)) - known(t)
def J_sturm(t):
    with mp.workdps(45):
        xi = ((1 - t)/(1 + t))**2; tot = mpf(0); x = mpf(1); m = 0
        while True:
            term = (m + 1)*(m + 2)*(m + 3)*x/(m + 2 - t); tot += term
            if term < mpf(10)**-36: return 64*t**5/(1 + t)**8*tot
            x *= xi; m += 1
R_ex = lambda t: (kof(t)*J_sturm(t) - 1 + 4*t*t)/t**3 - known(t)
def J_laplace(t):
    with mp.workdps(25):
        l = 1/t
        f = lambda a: (abs(l - a)/(l - 1))**(1 - t)*((l + a)/(l + 1))**(1 + t)/(1 + a)**4
        return 24/kof(t)*mp.quad(f, [1, mp.sqrt(l), l])
def spec(G):                            # sum over P states of f * G(omega)
    with mp.workdps(25):
        b = mp.nsum(lambda n: 256*n**5/(3*(n*n - 1)**4)*((n - 1)/(n + 1))**(2*n)
                    * G((1 - 1/n**2)/2), [2, mp.inf])
        c = mp.quad(lambda v: 256*v**5/(3*(1 + v*v)**4)*mp.exp(-4*v*mp.acot(v))
                    / (-mp.expm1(-2*mp.pi*v))*G((1 + 1/v**2)/2), [0, .05, .3, 1, 4, mp.inf])
        return b, c

# spectral definition and sum rules
trk = sum(spec(lambda w: 1)); D = sum(spec(lambda w: 3*w*w/2))
assert abs(trk - 1) < 1e-14 and abs(D - 2) < 1e-14
nb, nc = spec(lambda w: 3*w*w/2*mp.log(2*w)); ref = (nb + nc)/2
print("sum f =", S(trk, 15), "; D =", S(D, 15), "a.u.")
print("reference ln k0[Ry]: bound", S(nb/2, 14), "continuum", S(nc/2, 14), "total", S(ref, 15))
for t in (mpf(1)/2, mpf(1)/20):
    k = kof(t); Js = J_sturm(t); Jd = sum(spec(lambda w: 3*w/(2*(w + k))))
    JN, wN = solve(t, exps(t, 20))
    assert abs(Jd/Js - 1) < 1e-14 and abs(J_laplace(t)/Js - 1) < 1e-15 and abs(JN/Js - 1) < 1e-12
    assert abs(JN - (1/k - 2/k**2 + wN/k**2)) < 1e-40
    print("t =", S(t, 3), "k =", S(k, 6), "Eh: J =", S(Js, 15), "J_20 =", S(JN, 15), "w_20 =", S(wN, 12), "a.u.")
t = mpf(1)/2; k = kof(t)                # the J-w identity must fail when s is not in the basis
J2, w2 = solve(t, [a*mpf('1.3') for a in exps(t, 3)])
viol = abs(J2 - (1/k - 2/k**2 + w2/k**2)); assert viol > 1e-7
print("J-w identity violation without s (t=0.5, N=3):", S(viol, 3), "a.u.")

# matrix element by quadrature; boundary-layer solution symbolically
a, b, l2 = 1.3, 2.9, 25.0
q = quad(lambda r: (.5*(1 - a*r)*(1 - b*r) + 1 - r + l2*r*r/2)*np.exp(-(a + b)*r), 0, 40)[0]
assert abs(q - Ael(a, b, l2)) < 1e-11
r, mu = sp.symbols('r mu', positive=True)
v0 = 4/(mu**2*r)*(1 - sp.exp(-mu*r)*(1 + mu*r))
assert sp.simplify(-sp.diff(v0, r, 2)/2 + v0/r**2 + mu**2/2*v0 - 2/r) == 0
v0n = sp.lambdify(r, v0.subs(mu, 4), 'mpmath')
w0 = mp.quad(lambda x: 2/x*v0n(x), [mpf(10)**-20, 1, 20]) + mpf(1)/40   # beyond 20: 1/(2 r^2)
assert abs(w0*mp.sqrt(8) - 4*mp.sqrt(2)) < 1e-15
print("boundary layer: w0*sqrt(k) =", S(w0*mp.sqrt(8), 12), "a.u.")

# Laplace solution solves the ODE; J - J_N equals the squared energy norm of the error
tf = 0.2; lam = 5.0; kf = 12.0
x, wj = roots_jacobi(80, 1 - tf, 0); al = 1 + (lam - 1)*(x + 1)/2
rho = wj*2**(tf - 1)*(lam - 1)/kf*((lam + al)/(lam + 1))**(1 + tf)
gx, gw = np.polynomial.legendre.leggauss(60); ed = [0, .5, 2, 6, 15, 40]
rr = np.concatenate([(p + e)/2 + (e - p)/2*gx for p, e in zip(ed, ed[1:])])
rw = np.concatenate([(e - p)/2*gw for p, e in zip(ed, ed[1:])])
E = np.exp(-np.outer(rr, al)); ar = np.outer(rr, al); V = 1/rr**2 - 1/rr + lam**2/2
u = rr**2*(E@rho); du = rr*(((2 - ar)*E)@rho); d2u = ((2 - 4*ar + ar**2)*E)@rho
assert np.max(np.abs(-d2u/2 + V*u - 2*rr*np.exp(-rr))) < 1e-10
e4 = exps(mpf(1)/5, 4); ab = np.array([float(y) for y in e4])
cN = np.linalg.solve(Ael(ab[:, None], ab[None, :], lam**2), 4/(1 + ab)**3)
Eb = np.exp(-np.outer(rr, ab)); de = u - rr*(Eb@cN); dde = du - ((1 - np.outer(rr, ab))*Eb)@cN
norm = rw@(dde**2/2 + V*de**2); J5 = J_sturm(mpf(1)/5); gap = J5 - solve(mpf(1)/5, e4)[0]
assert abs(norm/float(gap) - 1) < 1e-6
print("t=0.2 N=4: J-J_N =", S(gap, 6), "squared energy norm = %.6e a.u." % norm)
print("  relative errors: u (L2) %.2e, J %.2e" % (np.sqrt((rw@de**2)/(rw@u**2)), float(gap/J5)))

# small-t structure kJ = A + B ln t; Taylor coefficients by a contour sum
with mp.workdps(40):
    bp = [[mp.binomial(j, i)*mp.bernoulli(i) for i in range(j + 1)] for j in range(31)]
    def AB(t):
        eta = 4*mp.atanh(t); B = 32*t**4*mp.exp(-eta*t)/(1 - t*t)**2
        br = mp.log(eta/t) + mp.euler + mp.psi(0, 2 - t) + mp.fsum(
            mp.polyval(bp[j], 2 - t)*(-eta)**j/(j*mp.factorial(j)) for j in range(1, 31))
        return (1 - t)*(1 + 5*t + 7*t*t + 11*t**3)/(1 + t)**4 + B*br, B
    t = mpf(1)/20; A_, B_ = AB(t)
    assert abs(A_ + B_*mp.log(t) - kof(t)*J_sturm(t)) < 1e-25
    zs = [mp.expjpi(mpf(j)/16)/10 for j in range(32)]; vals = [AB(z) for z in zs]
    ca, cb = [[mp.re(mp.fsum(v[i]/z**n for v, z in zip(vals, zs))/32) for n in range(21)] for i in (0, 1)]
for n, val in enumerate([1, 0, -4, 16, 64*mp.log(2) - 20, -32 - 16*mp.pi**2/3]):
    assert abs(ca[n] - val) < 1e-20
print("exact R coefficients t^1..t^4:", [S(c, 10) for c in ca[4:8]])
print("exact log coefficients of F, t t^3 t^5:", [S(cb[n], 10) for n in (4, 6, 8)])
series = [((n - 3, 0), ca[n]) for n in range(4, 21)] + [((n - 3, 1), cb[n]) for n in range(6, 21, 2)]
phi = lambda f, t: t**f[0]*mp.log(t)**f[1]
def mom(f, T):
    p = f[0] + 1
    return T**p*((mp.log(T)/p - mpf(1)/p**2) if f[1] else mpf(1)/p)
funcs = lambda P: [(p, 0) for p in range(1, P + 1)] + [(p, 1) for p in range(3, P + 1, 2)]
fitpts = lambda T: [T*4**((1 - mp.cos(mp.pi*j/15))/2) for j in range(16)]
design = lambda fs, T: mp.matrix([[phi(f, y) for f in fs] for y in fitpts(T)])
def weights(P, T):
    fs = funcs(P); M = design(fs, T)
    return list(M*mp.lu_solve(M.T*M, mp.matrix([mom(f, T) for f in fs])))
tail_ex = lambda T: mp.fsum(c*mom(f, T) for f, c in series)
for P in (1, 3):                        # scaling of the tail-fit error with the cut
    er = [mp.fdot(weights(P, T), [mp.fsum(c*phi(f, y) for f, c in series) for y in fitpts(T)])
          - tail_ex(T) for T in (mpf(2)/10000, mpf(1)/10000)]
    ex = mp.log(er[0]/er[1], 2); assert abs(ex - (P + 2)) < 0.1
    print("tail error exponent in t0 (2e-4 vs 1e-4), P =", P, ":", S(ex, 5))

# worked example
t0 = mpf(1)/50
def gauss(n):
    y, w = np.polynomial.legendre.leggauss(n); h = -mp.log(t0)/2
    ts = [mp.exp(h*(mpf(float(z)) - 1)) for z in y]
    return ts, [h*mpf(float(c))*z for c, z in zip(w, ts)]
ts, ws = gauss(24); tp = fitpts(t0); W = {P: weights(P, t0) for P in range(1, 9)}
print("t0 =", S(t0, 3), "k(t0) =", S(kof(t0), 7), "Eh; k(4 t0) =", S(kof(4*t0), 7), "Eh; n=24; 16 fit points")
Rg = [R_ex(z) for z in ts]; Rf = [R_ex(z) for z in tp]; Qe = mp.fdot(ws, Rg); Te = tail_ex(t0)
assert abs((8 + Qe + Te)/2 - ref) < 1e-13
print("exact data: Gauss part", S(Qe, 15), "exact tail", S(Te, 14))
res = {}; mx = {}
print("N, max(F-F_N), basis error of ln k0 from [t0,1], total error (P=8)")
for N in (8, 12, 16, 20, 24, 28):
    g = [R_var(z, N) for z in ts]; f = [R_var(z, N) for z in tp]
    dF = [p - e for p, e in zip(Rg + Rf, g + f)]
    assert min(dF) > -1e-28
    mx[N] = max(dF); Q = mp.fdot(ws, g); res[N] = (8 + Q + mp.fdot(W[8], f))/2
    if N > 8: assert mx[N] < mx[N - 4]/20
    print(" ", N, S(mx[N], 3), S((Q - Qe)/2, 3), S(res[N] - ref, 3))
Lr = float(mp.log(1/t0 + 1))
gam = 4/np.pi*quad(lambda th: -np.log(np.tanh(Lr*np.sin(th)/4)), 0, np.pi/2)[0]
rate = float(mp.log(mx[12]/mx[28])/16); assert 0.6 < rate/gam < 1.4
print("decay rate per function: measured %.3f, estimate %.3f, L = %.4f" % (rate, gam, Lr))
efix = Rf[0] - R_var(t0, 16, 2); esc = Rf[0] - R_var(t0, 16); assert efix > 1e4*esc
print("t0, N=16: F-F_N with a in [1,2]", S(efix, 3), "; with a in [1,lam+1]", S(esc, 3))
print("P, terms, ln k0[Ry], error, Lambda (N=28)")
byP = {}; Lam = {}
for P in range(1, 9):
    byP[P] = (8 + Q + mp.fdot(W[P], f))/2; Lam[P] = mp.fsum(abs(c) for c in W[P])
    print(" ", P, len(funcs(P)), S(byP[P], 14), S(byP[P] - ref, 3), S(Lam[P], 3))
assert Lam[8] > 100*Lam[1] and abs(byP[8] - ref) < 1e-4*abs(byP[2] - ref)
print("error if R tail dropped:", S((8 + Q)/2 - ref, 4), "; if all of [0,t0] dropped:",
      S((8 + Q - 16*t0 - 32*mom((1, 1), t0))/2 - ref, 4))
M = design(funcs(8), t0); cf = mp.lu_solve(M.T*M, M.T*mp.matrix(f))
assert abs(cf[0] - ca[4]) < 1e-6
print("fitted R coefficients t, t^2, t^3 ln t:", S(cf[0], 10), S(cf[1], 8), S(cf[8], 6))
M = design([(0, 0), (1, 1)] + funcs(8), t0)      # leading terms left free, fit to F itself
cf = mp.lu_solve(M.T*M, M.T*mp.matrix([p + known(z) for p, z in zip(f, tp)]))
assert abs(cf[0] - 16) < 1e-6 and abs(cf[1] - 32) < 1e-4
print("free fit of F: constant", S(cf[0], 11), "; t ln t", S(cf[1], 9))
t20, w20 = gauss(20); Q20 = mp.fdot(w20, [R_var(z, 28) for z in t20])
eP, eN, en = abs(byP[8] - byP[6]), abs(res[28] - res[24]), abs(Q - Q20)/2
lnk = res[28]; err = abs(lnk - ref)
assert err < 1e-10 and err < eP + eN + en < 1e-8
print("variational Gauss part", S(Q, 15), "fitted tail", S(mp.fdot(W[8], f), 13))
print("estimates: fit", S(eP, 2), "basis", S(eN, 2), "quadrature", S(en, 2), "true error", S(err, 2))
pc = C.physical_constants
print("ln k0[Ry] =", S(lnk, 13), "; ln k0[Eh] =", S(lnk - mp.log(2), 13))
k0 = float(mp.exp(lnk))
print("k0 = %.8f Ry = %.5f eV" % (k0, k0*pc['Rydberg constant times hc in eV'][0]))
cE = 4*C.alpha**3/(3*np.pi); hz = pc['hartree-hertz relationship'][0]
print("energy term = %.6e Eh = %.3f MHz; per unit ln k0: %.3f MHz"
      % (-cE*float(lnk), -cE*float(lnk)*hz/1e6, cE*hz/1e6))
print("all assertions hold")
```

Running it gives:

```
sum f = 1.0 ; D = 2.0 a.u.
reference ln k0[Ry]: bound -0.014494881673174 continuum 2.9986234374387 total 2.9841285557655
t = 0.5 k = 1.5 Eh: J = 0.415291116594611 J_20 = 0.415291116594611 w_20 = 1.43440501234 a.u.
t = 0.05 k = 199.5 Eh: J = 0.00497007357509401 J_20 = 0.00497007357509401 w_20 = 0.310170807135 a.u.
J-w identity violation without s (t=0.5, N=3): 0.0134 a.u.
boundary layer: w0*sqrt(k) = 5.65685424949 a.u.
t=0.2 N=4: J-J_N = 1.17239e-7 squared energy norm = 1.172388e-07 a.u.
  relative errors: u (L2) 1.14e-03, J 1.55e-06
exact R coefficients t^1..t^4: ['24.36141956', '-84.63789014', '-3.188660013', '97.30810347']
exact log coefficients of F, t t^3 t^5: ['32.0', '-64.0', '53.33333333']
tail error exponent in t0 (2e-4 vs 1e-4), P = 1 : 2.9971
tail error exponent in t0 (2e-4 vs 1e-4), P = 3 : 4.9924
t0 = 0.02 k(t0) = 1249.5 Eh; k(4 t0) = 77.625 Eh; n=24; 16 fit points
exact data: Gauss part -2.03640005840313 exact tail 0.0046571699341034
N, max(F-F_N), basis error of ln k0 from [t0,1], total error (P=8)
  8 1.8e-6 -5.48e-9 -1.54e-7
  12 3.23e-11 -7.72e-14 -6.75e-12
  16 1.27e-15 -4.16e-18 -1.21e-14
  20 2.2e-19 -4.88e-22 -1.19e-14
  24 3.57e-23 -4.75e-26 -1.19e-14
  28 2.23e-27 -4.37e-30 -1.19e-14
decay rate per function: measured 2.326, estimate 1.698, L = 3.9318
t0, N=16: F-F_N with a in [1,2] 3.91 ; with a in [1,lam+1] 1.27e-15
P, terms, ln k0[Ry], error, Lambda (N=28)
  1 1 2.9837723223382 -0.000356 0.00359
  2 2 2.9841131577958 -1.54e-5 0.0112
  3 4 2.9841285028813 -5.29e-8 0.0406
  4 5 2.9841285526835 -3.08e-9 0.095
  5 7 2.9841285557518 -1.36e-11 0.73
  6 8 2.9841285557647 -8.44e-13 2.15
  7 10 2.9841285557655 -1.46e-14 21.4
  8 11 2.9841285557655 -1.19e-14 66.4
error if R tail dropped: -0.002329 ; if all of [0,t0] dropped: -0.1482
fitted R coefficients t, t^2, t^3 ln t: 24.36141956 -84.63789 -64.0
free fit of F: constant 16.0 ; t ln t 32.0
variational Gauss part -2.03640005840313 fitted tail 0.004657169934103
estimates: fit 8.3e-13 basis 7.5e-24 quadrature 3.5e-14 true error 1.2e-14
ln k0[Ry] = 2.984128555765 ; ln k0[Eh] = 2.290981375206
k0 = 19.76926691 Ry = 268.97458 eV
energy term = -4.921555e-07 Eh = -3238.228 MHz; per unit ln k0: 1085.150 MHz
all assertions hold
```
